**Triplet instability and UHF barrier for a four-orbital alkyl-shift model**

The program tests a restricted (RHF) saddle with the triplet Hessian H(ai,bj) = 2[(ε_a − ε_i)δ_ab δ_ij − (ab|ij) − (aj|ib)], where i, j are occupied and a, b virtual orbitals with energies ε. It displaces the two spins in opposite directions along the lowest eigenvector, reconverges to an unrestricted (UHF) state, and relocates the saddle along s, with the reactant at s = 1. It asserts that the Hessian formulas agree with finite differences of the energy, and that the general code reproduces the closed forms of a two-orbital bond. It also asserts that the UHF energy and ⟨S²⟩ agree with many-electron operators, that analytic slopes agree with energy differences, and that the UHF state at the RHF saddle geometry is a local minimum. A displaced start at the reactant returns to RHF. The lowest triplet eigenvalue is −2.95 eV at the RHF saddle and +1.22 eV at the reactant. The barrier is 2.57 eV with RHF, 2.21 eV with relocated UHF and 2.27 eV from exact diagonalization of the same model. The output also shows that the small UHF error rests on cancellation of missing correlation and that neighbour repulsion of 1 eV shifts the barriers by a few tenths of an eV.

## Numerical check

```python
"""
Result under test: a closed-shell Hartree-Fock (RHF) saddle is unstable toward
an unrestricted (UHF) solution when the triplet Hessian
    H(ai,bj) = 2[(e_a-e_i) delta - (ab|ij) - (aj|ib)]
has a negative eigenvalue. A finite step along its eigenvector, followed by
self-consistent iteration, gives a lower UHF state in this model; the saddle is
then relocated.

Model: orbital 0 = migrating p orbital, orbitals 1,2,3 = allyl fragment.
s = sin(theta): reactant s=+1, product s=-1. All energies are in eV.
h = one-electron matrix, G[p,q] = repulsion (pp|qq), C = orbital coefficients,
P = density matrix of one spin, i,j = occupied, a,b = virtual orbitals.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

T_ALLYL, B_BOND, U_SITE = 2.5, 3.0, 4.0
LOOSE, R_CORE, D_TILT = 0.6, 0.5, 0.5
G_SITE = U_SITE * np.eye(4)


def one_electron(s):
    """Return h and dh/ds; the two p lobes give couplings of opposite sign."""
    f, df = 1 - LOOSE * (1 - s * s), 2 * LOOSE * s
    g_plus, g_minus = B_BOND / 2 * (1 + s) * f, B_BOND / 2 * (1 - s) * f
    d_plus = B_BOND / 2 * (f + (1 + s) * df)
    d_minus = B_BOND / 2 * (-f + (1 - s) * df)
    h, dh = np.zeros((4, 4)), np.zeros((4, 4))
    h[0, 1] = h[1, 0] = -g_plus
    h[0, 3] = h[3, 0] = g_minus
    h[1, 2] = h[2, 1] = h[2, 3] = h[3, 2] = -T_ALLYL
    dh[0, 1] = dh[1, 0] = -d_plus
    dh[0, 3] = dh[3, 0] = d_minus
    return h, dh


def core(s):
    return R_CORE * s * s + D_TILT * s / 2


def core_slope(s):
    return 2 * R_CORE * s + D_TILT / 2


def density(C):
    occ = C[:, :C.shape[0] // 2]
    return occ @ occ.T


def fock(h, G, P_same, P_other):
    return h + np.diag(G @ np.diag(P_same + P_other)) - G * P_same


def hf_energy(h, G, Ca, Cb):
    Pa, Pb = density(Ca), density(Cb)
    return 0.5 * (np.sum((h + fock(h, G, Pa, Pb)) * Pa)
                  + np.sum((h + fock(h, G, Pb, Pa)) * Pb))


def scf(h, G, Ca, Cb):
    """Damped self-consistent iteration from given orbitals."""
    Pa, Pb = density(Ca), density(Cb)
    for _ in range(20000):
        ea, Ca = np.linalg.eigh(fock(h, G, Pa, Pb))
        eb, Cb = np.linalg.eigh(fock(h, G, Pb, Pa))
        Na, Nb = density(Ca), density(Cb)
        change = max(np.abs(Na - Pa).max(), np.abs(Nb - Pb).max())
        if change < 1e-11:
            return hf_energy(h, G, Ca, Cb), Ca, Cb, ea
        Pa, Pb = 0.5 * (Pa + Na), 0.5 * (Pb + Nb)
    raise RuntimeError("self-consistent iteration did not converge")


def rhf(h, G):
    C = np.linalg.eigh(h)[1]
    energy, C, _, eps = scf(h, G, C, C)
    return energy, C, eps


def hessians(G, C, eps):
    """Triplet and singlet orbital Hessians of a real RHF state."""
    n = len(eps) // 2
    O, V = C[:, :n], C[:, n:]
    size = n * (len(eps) - n)
    gap = np.diag((eps[n:, None] - eps[None, :n]).ravel())
    abij = np.einsum('pa,pb,pq,qi,qj->aibj', V, V, G, O, O).reshape(size, size)
    ajib = np.einsum('pa,pj,pq,qi,qb->aibj', V, O, G, O, V).reshape(size, size)
    aibj = np.einsum('pa,pi,pq,qb,qj->aibj', V, O, G, V, O).reshape(size, size)
    return 2 * (gap - abij - ajib), 2 * (gap + 4 * aibj - abij - ajib)


def rotate(C, x):
    n = C.shape[0] // 2
    K = np.zeros_like(C)
    K[n:, :n] = np.reshape(x, (C.shape[0] - n, n))
    return C @ expm(K - K.T)


def displaced(C, vector, step):
    x = step * vector / np.sqrt(2)
    return rotate(C, x), rotate(C, -x)


def lowest_hf(h, G):
    """Stability test, line search along the eigenvector, reconvergence."""
    e_r, C, eps = rhf(h, G)
    lam, vec = np.linalg.eigh(hessians(G, C, eps)[0])
    out = dict(rhf=e_r, C=C, eps=eps, lam=lam, vec=vec[:, 0],
               energy=e_r, Ca=C, Cb=C, step=0.0, e_step=e_r)
    if lam[0] < -1e-8:
        line = minimize_scalar(
            lambda z: hf_energy(h, G, *displaced(C, vec[:, 0], z)),
            bounds=(1e-3, 1.5), method='bounded')
        e_u, Ca, Cb, _ = scf(h, G, *displaced(C, vec[:, 0], line.x))
        out.update(energy=e_u, Ca=Ca, Cb=Cb, step=line.x, e_step=line.fun)
    return out


def numerical_hessian(h, G, Ca, Cb, d=1e-3):
    """Second differences of the energy over all spin-up and spin-down rotations."""
    m = (Ca.shape[0] // 2) ** 2
    unit = np.eye(2 * m) * d

    def e(x):
        return hf_energy(h, G, rotate(Ca, x[:m]), rotate(Cb, x[m:]))
    H = np.zeros((2 * m, 2 * m))
    for i in range(2 * m):
        for j in range(i + 1):
            u, v = unit[i], unit[j]
            H[i, j] = H[j, i] = (e(u + v) - e(u - v) - e(v - u)
                                 + e(-u - v)) / (4 * d * d)
    return H


# Many-electron space: two spin-up and two spin-down electrons in four orbitals.
DETS = list(itertools.combinations(range(4), 2))


def hop(p, q):
    m = np.zeros((6, 6))
    for col, occ in enumerate(DETS):
        if q in occ:
            rest = [k for k in occ if k != q]
            if p not in rest:
                sign = (-1) ** (occ.index(q) + sum(k < p for k in rest))
                m[DETS.index(tuple(sorted(rest + [p]))), col] = sign
    return m


HOP = [[hop(p, q) for q in range(4)] for p in range(4)]
I6 = np.eye(6)
TOTAL = [[np.kron(HOP[p][q], I6) + np.kron(I6, HOP[p][q])
          for q in range(4)] for p in range(4)]
SPIN2 = 2 * np.eye(36) - sum(np.kron(HOP[q][p], HOP[p][q])
                             for p in range(4) for q in range(4))


def one_body(h):
    return sum(h[p, q] * TOTAL[p][q] for p in range(4) for q in range(4))


def many_body(h, G):
    H = one_body(h)
    for p in range(4):
        H = H + G[p, p] * np.kron(HOP[p][p], HOP[p][p])
        for q in range(p):
            H = H + G[p, q] * TOTAL[p][p] @ TOTAL[q][q]
    return H


def determinant_vector(Ca, Cb):
    a = [np.linalg.det(Ca[list(d), :2]) for d in DETS]
    b = [np.linalg.det(Cb[list(d), :2]) for d in DETS]
    return np.kron(a, b)


def surface(s, method):
    """Energy and slope dE/ds on the RHF, lowest-HF or exact model surface."""
    h, dh = one_electron(s)
    if method == 'exact':
        val, vec = np.linalg.eigh(many_body(h, G_SITE))
        e, slope = val[0], vec[:, 0] @ one_body(dh) @ vec[:, 0]
    elif method == 'rhf':
        e, C, _ = rhf(h, G_SITE)
        slope = np.sum(dh * 2 * density(C))
    else:
        r = lowest_hf(h, G_SITE)
        e, slope = r['energy'], np.sum(dh * (density(r['Ca']) + density(r['Cb'])))
    return e + core(s), slope + core_slope(s)


def spin_square(Ca, Cb):
    n = Ca.shape[0] // 2
    return n - np.sum((Ca[:, :n].T @ Cb[:, :n]) ** 2)


def with_neighbours(s, v):
    """Add v*(n_p-1)(n_q-1) between neighbours; return h, G and the constant."""
    W = np.zeros((4, 4))
    W[0, 1], W[0, 3] = v * (1 + s) / 2, v * (1 - s) / 2
    W[1, 2] = W[2, 3] = v
    W = W + W.T
    return one_electron(s)[0] - np.diag(W.sum(1)), G_SITE + W, W.sum() / 2


# Test 1: both Hessian formulas against energy differences, (pp|qq) repulsion only.
h_t, G_t, _ = with_neighbours(0.2, 1.3)
h_t = h_t + np.diag([0.3, 0.0, -0.2, 0.1])
_, C_t, eps_t = rhf(h_t, G_t)
formula = np.sort(np.concatenate([np.linalg.eigvalsh(x)
                                  for x in hessians(G_t, C_t, eps_t)]))
numeric = np.linalg.eigvalsh(numerical_hessian(h_t, G_t, C_t, C_t))
hess_error = np.abs(formula - numeric).max()
assert hess_error < 1e-3

# Test 2: closed forms of the two-orbital bond against the general code.
t2, u2 = 1.0, 4.0
pair = lowest_hf(np.array([[0, -t2], [-t2, 0]]), u2 * np.eye(2))
assert abs(pair['lam'][0] - (4 * t2 - 2 * u2)) < 1e-8
assert abs(pair['rhf'] - (u2 / 2 - 2 * t2)) < 1e-8
assert abs(pair['energy'] + 2 * t2 ** 2 / u2) < 1e-8

# Locate the saddle of each surface and analyse the restricted one.
saddle = {m: brentq(lambda s: surface(s, m)[1], 0.0, 0.5, xtol=1e-10)
          for m in ('rhf', 'uhf', 'exact')}
s_r, s_u, s_x = saddle['rhf'], saddle['uhf'], saddle['exact']
h_r = one_electron(s_r)[0]
ts = lowest_hf(h_r, G_SITE)
re = lowest_hf(one_electron(1.0)[0], G_SITE)
assert ts['lam'][0] < 0 < re['lam'][0]
assert ts['energy'] < ts['e_step'] < ts['rhf']

# Test 3: initial fall is quadratic; both signs reach the same energy.
small = 0.01
fall = hf_energy(h_r, G_SITE, *displaced(ts['C'], ts['vec'], small)) - ts['rhf']
assert abs(fall / (0.5 * ts['lam'][0] * small ** 2) - 1) < 0.01
e_opposite = scf(h_r, G_SITE, *displaced(ts['C'], -ts['vec'], ts['step']))[0]
assert abs(e_opposite - ts['energy']) < 1e-8

# Test 4: the new state is a minimum; the reactant returns to RHF when displaced.
uhf_lam = np.linalg.eigvalsh(numerical_hessian(h_r, G_SITE, ts['Ca'], ts['Cb']))
assert uhf_lam[0] > 1e-3
e_back = scf(one_electron(1.0)[0], G_SITE, *displaced(re['C'], re['vec'], 0.7))[0]
assert abs(e_back - re['rhf']) < 1e-8

# Test 5: UHF energy and spin from many-electron operators.
psi = determinant_vector(ts['Ca'], ts['Cb'])
assert abs(psi @ many_body(h_r, G_SITE) @ psi - ts['energy']) < 1e-8
s2_old = spin_square(ts['Ca'], ts['Cb'])
assert abs(psi @ SPIN2 @ psi - s2_old) < 1e-8
ground = np.linalg.eigh(many_body(one_electron(s_x)[0], G_SITE))[1][:, 0]
s2_exact = ground @ SPIN2 @ ground
assert abs(s2_exact) < 1e-8

# Test 6: analytic slopes against energy differences; saddles are maxima in s.
curvature = {}
for m in saddle:
    d = 1e-4
    fd = (surface(0.3 + d, m)[0] - surface(0.3 - d, m)[0]) / (2 * d)
    assert abs(fd - surface(0.3, m)[1]) < 1e-5
    p = saddle[m]
    curvature[m] = (surface(p + d, m)[1] - surface(p - d, m)[1]) / (2 * d)
    assert curvature[m] < 0 and surface(1.0, m)[1] < 0

merge = brentq(lambda s: np.linalg.eigvalsh(
    hessians(G_SITE, *rhf(one_electron(s)[0], G_SITE)[1:])[0])[0], s_r, 1.0)

# Barriers, each measured from the reactant on the same kind of surface.
e_re = re['energy'] + core(1.0)
b_rhf = surface(s_r, 'rhf')[0] - e_re
b_old = ts['energy'] + core(s_r) - e_re
b_uhf = surface(s_u, 'uhf')[0] - e_re
e_xr = surface(1.0, 'exact')[0]
b_exact = surface(s_x, 'exact')[0] - e_xr
assert b_old <= b_uhf < b_rhf
new = lowest_hf(one_electron(s_u)[0], G_SITE)
moments = np.diag(density(new['Ca']) - density(new['Cb']))
moments = moments * np.sign(moments[0])

# Size neglected neighbour repulsion at the relocated UHF saddle geometry.
V_NEAR = 1.0
hf_v, exact_v, exact_0 = [], [], []
for s in (s_u, 1.0):
    h_v, G_v, const_v = with_neighbours(s, V_NEAR)
    hf_v.append(lowest_hf(h_v, G_v)['energy'] + const_v + core(s))
    exact_v.append(np.linalg.eigvalsh(many_body(h_v, G_v))[0] + const_v + core(s))
    exact_0.append(surface(s, 'exact')[0])
shift_hf = hf_v[0] - hf_v[1] - b_uhf
shift_exact = exact_v[0] - exact_v[1] - (exact_0[0] - exact_0[1])

# Size zero-point motion and tunnelling of the swing along an arc of given radius.
MASS_U, RADIUS_A, TEMP = 11.0, 1.2, 700.0
inertia = MASS_U * const.atomic_mass * (RADIUS_A * const.angstrom) ** 2


def quantum(curv):
    return const.hbar * np.sqrt(abs(curv) * const.e / inertia) / const.e


q_saddle = quantum(curvature['uhf'] * (1 - s_u ** 2))
q_reactant = quantum(surface(1.0, 'uhf')[1])
kT = const.k * TEMP / const.e
wigner = 1 + (q_saddle / kT) ** 2 / 24
KJ = const.e * const.N_A / 1000


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Allyl coupling t", T_ALLYL, "eV", 2)
show("Full bond coupling b", B_BOND, "eV", 2)
show("On-site repulsion U", U_SITE, "eV", 2)
show("Loosening w", LOOSE, "", 2)
show("Core repulsion R", R_CORE, "eV", 2)
show("Tilt D", D_TILT, "eV", 2)
show("Largest Hessian error, formula vs differences", hess_error, "eV", 7)
show("Two-orbital test (t=1, U=4 eV): lambda", pair['lam'][0], "eV")
show("Two-orbital test: RHF energy", pair['rhf'], "eV")
show("Two-orbital test: UHF energy", pair['energy'], "eV")
show("RHF saddle position s", s_r)
print("RHF saddle orbital energies (eV):", np.round(ts['eps'], 4))
show("RHF saddle HOMO-LUMO gap", ts['eps'][2] - ts['eps'][1], "eV")
print("Triplet Hessian eigenvalues at RHF saddle (eV):", np.round(ts['lam'], 4))
show("HOMO-LUMO weight in lowest eigenvector", ts['vec'].reshape(2, 2)[0, 1] ** 2)
show("Lowest triplet eigenvalue at reactant", re['lam'][0], "eV")
show("Line-search step", ts['step'], "rad")
show("RHF total energy at RHF saddle", ts['rhf'] + core(s_r), "eV")
show("Energy after displacement", ts['e_step'] + core(s_r), "eV")
show("UHF total energy at RHF saddle", ts['energy'] + core(s_r), "eV")
show("Energy drop RHF to UHF", ts['rhf'] - ts['energy'], "eV")
show("Lowest Hessian eigenvalue of UHF state", uhf_lam[0], "eV")
show("UHF <S^2> at RHF saddle", s2_old)
show("UHF slope dE/ds left at RHF saddle", surface(s_r, 'uhf')[1], "eV")
show("UHF saddle position s", s_u)
show("UHF <S^2> at UHF saddle", spin_square(new['Ca'], new['Cb']))
print("Spin moments at UHF saddle, orbitals 0-3:", np.round(moments, 4))
show("RHF-UHF merging point s", merge)
show("Exact-model saddle position s", s_x)
show("Reactant total energy, HF", e_re, "eV")
show("Reactant total energy, exact model", e_xr, "eV")
show("Barrier RHF", b_rhf, "eV")
show("Barrier UHF at RHF saddle geometry", b_old, "eV")
show("Barrier UHF relocated", b_uhf, "eV")
show("Barrier exact model", b_exact, "eV")
show("Barrier RHF", b_rhf * KJ, "kJ/mol", 1)
show("Barrier UHF relocated", b_uhf * KJ, "kJ/mol", 1)
show("Barrier exact model", b_exact * KJ, "kJ/mol", 1)
show("Barrier error RHF minus exact model", b_rhf - b_exact, "eV")
show("Barrier error UHF minus exact model", b_uhf - b_exact, "eV")
show("Correlation missing from HF at reactant", e_re - e_xr, "eV")
show("Correlation missing from UHF at UHF saddle",
     surface(s_u, 'uhf')[0] - exact_0[0], "eV")
show("Neighbour repulsion used for sizing", V_NEAR, "eV", 2)
show("Its shift of UHF barrier, fixed geometries", shift_hf, "eV")
show("Its shift of exact-model barrier, fixed geometries", shift_exact, "eV")
show("Swing effective mass", MASS_U, "u", 1)
show("Swing arc radius", RADIUS_A, "angstrom", 2)
show("Temperature", TEMP, "K", 0)
show("Thermal energy kT", kT, "eV")
show("Saddle imaginary-mode quantum, UHF", 1000 * q_saddle, "meV", 2)
show("Reactant swing zero-point energy", 500 * q_reactant, "meV", 2)
show("Wigner tunnelling factor", wigner)
show("Rate factor from RHF-to-UHF barrier change", np.exp((b_rhf - b_uhf) / kT), "", 1)
print("ALL CHECKS PASSED")
```

It prints:

```
Allyl coupling t: 2.50 eV
Full bond coupling b: 3.00 eV
On-site repulsion U: 4.00 eV
Loosening w: 0.60
Core repulsion R: 0.50 eV
Tilt D: 0.50 eV
Largest Hessian error, formula vs differences: 0.0000239 eV
Two-orbital test (t=1, U=4 eV): lambda: -4.0000 eV
Two-orbital test: RHF energy: -0.0000 eV
Two-orbital test: UHF energy: -0.5000 eV
RHF saddle position s: 0.0565
RHF saddle orbital energies (eV): [-1.5359  1.1475  2.8525  5.5359]
RHF saddle HOMO-LUMO gap: 1.7050 eV
Triplet Hessian eigenvalues at RHF saddle (eV): [-2.9498  4.7726  8.5076  8.7768]
HOMO-LUMO weight in lowest eigenvector: 0.9685
Lowest triplet eigenvalue at reactant: 1.2150 eV
Line-search step: 0.7316 rad
RHF total energy at RHF saddle: -4.7611 eV
Energy after displacement: -5.1241 eV
UHF total energy at RHF saddle: -5.1250 eV
Energy drop RHF to UHF: 0.3639 eV
Lowest Hessian eigenvalue of UHF state: 4.5500 eV
UHF <S^2> at RHF saddle: 0.7631
UHF slope dE/ds left at RHF saddle: 0.1382 eV
UHF saddle position s: 0.1222
UHF <S^2> at UHF saddle: 0.7528
Spin moments at UHF saddle, orbitals 0-3: [ 0.8438 -0.5209  0.2007 -0.5236]
RHF-UHF merging point s: 0.7730
Exact-model saddle position s: 0.0824
Reactant total energy, HF: -7.3330 eV
Reactant total energy, exact model: -7.9427 eV
Barrier RHF: 2.5720 eV
Barrier UHF at RHF saddle geometry: 2.2081 eV
Barrier UHF relocated: 2.2127 eV
Barrier exact model: 2.2657 eV
Barrier RHF: 248.2 kJ/mol
Barrier UHF relocated: 213.5 kJ/mol
Barrier exact model: 218.6 kJ/mol
Barrier error RHF minus exact model: 0.3063 eV
Barrier error UHF minus exact model: -0.0530 eV
Correlation missing from HF at reactant: 0.6097 eV
Correlation missing from UHF at UHF saddle: 0.5591 eV
Neighbour repulsion used for sizing: 1.00 eV
Its shift of UHF barrier, fixed geometries: 0.3479 eV
Its shift of exact-model barrier, fixed geometries: 0.1967 eV
Swing effective mass: 11.0 u
Swing arc radius: 1.20 angstrom
Temperature: 700 K
Thermal energy kT: 0.0603 eV
Saddle imaginary-mode quantum, UHF: 24.02 meV
Reactant swing zero-point energy: 21.17 meV
Wigner tunnelling factor: 1.0066
Rate factor from RHF-to-UHF barrier change: 386.2
ALL CHECKS PASSED
```
